**Curie shift and electrode screening in a ferroelectric film**

For uniform polarization between short-circuited electrodes, the transition drops by $\Delta T=C\Lambda/(d+\varepsilon_b\Lambda)$. Here $C$ is the Curie constant, $d$ the film thickness, $\varepsilon_b$ the background relative permittivity, and $\Lambda$ the sum of electrode screening lengths divided by relative permittivities. For $d=10$ nm, $\Delta T=150$ K, $C=1.5\times10^5$ K and $\varepsilon_b=10$, the output gives $\Lambda=0.0101$ nm. The program solves the electrostatics of a film between unequal electrodes on a finite-volume mesh, then minimizes the Landau energy numerically; the resulting drop is 149.95 K, and the program asserts agreement with 150 K within 0.1 K. It also asserts that, for uniform polarization, an equivalent nonpolar layer gives the same depolarization coefficient, and that the stripe-domain formula and its small-wavevector expansion agree with the mesh calculation. Further assertions compare the surface correction and the bias-induced displacement of the permittivity peak with numerical results. With identical electrodes and the assumed gradient coefficient $g=3\times10^{-10}$ J m$^3$/C$^2$, the uniform state wins for a lateral permittivity of 150; a smaller $g$ or strongly unequal electrodes can favor stripes instead. For 600 stripes appear first, and the same drop requires $\Lambda=0.0125$ nm when the gradient energies along the film normal and of the in-plane polarization are neglected.

## Check in Python

```python
"""Depolarization shift of a ferroelectric film and the screening length it implies.

Result under test: for uniform polarization between short-circuited electrodes,
    drop = C*S/(d + eb*S),   S = lam1/eps1 + lam2/eps2,
so S = d*drop/(C - eb*drop).
C: Curie constant, d: film thickness, eb: background relative permittivity,
lam, eps: electrode screening length and relative permittivity.
N is the depolarization coefficient: film field = -N*P/eps0.
ex: lateral relative permittivity, k: lateral wavevector of stripe domains,
g: gradient coefficient, b: quartic Landau coefficient.
Lengths are in nm in the electrostatics; Landau coefficients are in SI.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

eps0 = const.epsilon_0
d, drop_given, C = 10.0, 150.0, 1.5e5
T0, eb, ex = 900.0, 10.0, 150.0
g, b = 3e-10, 1e9
grad = eps0 * g * 1e18                       # nm^2
S = d * drop_given / (C - eb * drop_given)
S_simple = d * drop_given / C


def metal(lam, eps, refine=1):
    return (12 * lam, 240 * refine, eps, eps, lam, False)


def film(lateral, refine=1):
    return (d, 200 * refine, eb, lateral, None, True)


def depolarization_matrix(layers, k):
    """Quadratic form of the electrostatic energy in the film polarization.

    Layer: thickness, cells, normal and lateral permittivity,
    screening length (None if insulating), polar or not.
    The potential vanishes at both outer ends.
    """
    h, ez, mass, polar = [], [], [], []
    for thick, cells, e_norm, e_lat, lam, is_polar in layers:
        m = e_lat * k**2 + (e_norm / lam**2 if lam else 0.0)
        h += [thick / cells] * cells
        ez += [e_norm] * cells
        mass += [m] * cells
        polar += [is_polar] * cells
    h, ez, mass, polar = map(np.array, (h, ez, mass, polar))
    diff = np.diff(np.eye(len(h) + 1), axis=0)
    node = np.zeros(len(h) + 1)
    node[:-1] += mass * h / 2
    node[1:] += mass * h / 2
    diff = diff[:, 1:-1]
    operator = diff.T @ ((ez / h)[:, None] * diff) + np.diag(node[1:-1])
    dp = diff[polar]
    M = dp @ np.linalg.solve(operator, dp.T) / h[polar][0]
    return (M + M.T) / 2


# Unequal electrodes whose summed ratio is S; no formula for N is used here.
lam1, eps1, eps2 = 0.04, 8.0, 12.0
lam2 = eps2 * (S - lam1 / eps1)
M0 = depolarization_matrix([metal(lam1, eps1), film(ex), metal(lam2, eps2)], 0.0)
values, vectors = np.linalg.eigh(M0)
N_num = values[0]
mode = vectors[:, 0] / vectors[:, 0].mean()
N = S / (d + eb * S)
assert abs(N_num / N - 1) < 1e-3             # mesh error of the metal layers
assert np.ptp(mode) < 1e-6                   # softest mode is uniform
M_fine = depolarization_matrix(
    [metal(lam1, eps1, 2), film(ex, 2), metal(lam2, eps2, 2)], 0.0)
N_fine = np.linalg.eigvalsh(M_fine)[0]
assert abs(N_fine / N - 1) < abs(N_num / N - 1)


def equilibrium_P(T):
    a = (T - T0) / (eps0 * C)

    def energy(P):
        return (a + N_num / eps0) * P**2 / 2 + b * P**4 / 4
    return minimize_scalar(energy, bounds=(0, 2), method="bounded",
                           options={"xatol": 1e-11}).x


# Transition temperature from numerical minimization of the free energy.
Ta, Tb, Tc_test = 650.0, 700.0, 745.0
Pa, Pb, Pc = [equilibrium_P(T) for T in (Ta, Tb, Tc_test)]
slope = (Pb**2 - Pa**2) / (Tb - Ta)
Tc_num = Tb - Pb**2 / slope
drop_num = T0 - Tc_num
assert abs(drop_num - drop_given) < 0.1
assert abs(Pc**2 - slope * (Tc_test - Tc_num)) < 1e-5   # continuous onset
assert equilibrium_P(Tc_num + 5) < 1e-4
field = N * Pa / eps0                        # V/m

# For uniform polarization, a nonpolar layer at an ideal metal gives the same shift.
t_dead = 0.4
eps_dead = t_dead / S
M_dead = depolarization_matrix(
    [(t_dead, 20, eps_dead, eps_dead, None, False), film(ex)], 0.0)
assert abs(np.linalg.eigvalsh(M_dead)[0] / N - 1) < 1e-6

# Stripe domains between identical electrodes.
lam = 0.05


def stripe_N(k, total, lateral, lam_e):
    e_metal = 2 * lam_e / total
    kappa = np.sqrt(k**2 + 1 / lam_e**2)
    X = lateral * k**2 * d / (2 * e_metal * kappa)
    x = brentq(lambda y: y * np.sin(y) - X * np.cos(y), 0, np.pi / 2)
    return 1 / (lateral * k**2 * d**2 / (4 * x**2) + eb)


def stripe_drop(k, total, lateral, lam_e):
    return C * (stripe_N(k, total, lateral, lam_e) + grad * k**2)


def softest(total, lateral, lam_e):
    r = minimize_scalar(lambda k: stripe_drop(k, total, lateral, lam_e),
                        bounds=(1e-3, 2), method="bounded",
                        options={"xatol": 1e-7})
    return r.x, r.fun


def stripe_matrix(k, lateral):
    m = metal(lam, 2 * lam / S)
    return depolarization_matrix([m, film(lateral), m], k)


ex_soft = 600.0
for k, lateral in ((0.3, ex_soft), (0.6, ex)):
    lowest = np.linalg.eigvalsh(stripe_matrix(k, lateral))[0]
    assert abs(lowest / stripe_N(k, S, lateral, lam) - 1) < 1e-3

# Small-wavevector softening, from the mesh and from the expansion.
k_small = 0.02
n0 = np.linalg.eigvalsh(stripe_matrix(0.0, ex))[0]
n1 = np.linalg.eigvalsh(stripe_matrix(k_small, ex))[0]
softening = N**2 * (ex * d**2 / 12 + d * lam**2 / (2 * S))
assert abs((n0 - n1) / k_small**2 / softening - 1) < 5e-3
ex_crit = (grad / N**2 - d * lam**2 / (2 * S)) * 12 / d**2
S_crit = np.sqrt(12 * grad / ex)
assert softest(S, 0.95 * ex_crit, lam)[0] < 0.01
assert softest(S, 1.05 * ex_crit, lam)[0] > 0.03
scan = [stripe_drop(k, S, ex, lam) for k in np.linspace(0.005, 3, 600)]
assert min(scan) > drop_given                # uniform state wins for this ex and g, equal electrodes

# Softer lateral response: stripes win and the inferred length grows.
k_soft, drop_soft = softest(S, ex_soft, lam)
S_soft = brentq(lambda s: softest(s, ex_soft, lam)[1] - drop_given, S, 0.3)
assert drop_soft < drop_given and S_soft > S
cells = 200
h = d / cells
D = np.diff(np.eye(cells), axis=0)
normal_gradient = grad * D.T @ D / h**2
Ms = stripe_matrix(k_soft, ex_soft)
extra_normal = C * (np.linalg.eigvalsh(Ms + normal_gradient)[0]
                    - np.linalg.eigvalsh(Ms)[0])

# Surface suppression of polarization, extrapolation length in nm.
extrap = 10.0
surface = np.zeros(cells)
surface[[0, -1]] = grad / (extrap * h)
surface_num = C * (np.linalg.eigvalsh(M0 + normal_gradient
                                     + np.diag(surface))[0] - N_num)
surface_formula = 2 * grad * C / (d * extrap)
assert abs(surface_num / surface_formula - 1) < 0.05  # first-order estimate

# Built-in bias: displacement of the permittivity peak.
bias = 0.1
E_bias = bias / (d * 1e-9)


def biased_P(tau, E):
    a = tau / (eps0 * C)
    return brentq(lambda P: a * P + b * P**3 - E, 0, 1, xtol=1e-15)


taus = np.linspace(20, 140, 1201)
chi = [biased_P(t, 1.001 * E_bias) - biased_P(t, 0.999 * E_bias) for t in taus]
peak_num = taus[int(np.argmax(chi))]
peak_formula = 3 * eps0 * C * b**(1 / 3) * (E_bias / 4)**(2 / 3)
assert abs(peak_num - peak_formula) < 0.5

# Free-electron estimate of electrode screening.
n_el, eps_el = 1e28, 10.0
EF = const.hbar**2 * (3 * np.pi**2 * n_el)**(2 / 3) / (2 * const.m_e)
lam_TF = np.sqrt(2 * eps0 * eps_el * EF / (3 * n_el * const.e**2)) * 1e9
S_TF = 2 * lam_TF / eps_el
drop_TF = C * S_TF / (d + eb * S_TF)
k_TF, drop_TF_stripe = softest(S_TF, ex, lam_TF)

print(f"film thickness: {d:.1f} nm")
print(f"given transition drop: {drop_given:.1f} K")
print(f"Curie constant: {C:.2e} K")
print(f"reference transition temperature T0: {T0:.0f} K")
print(f"background relative permittivity: {eb:.0f}")
print(f"lateral relative permittivity: {ex:.0f}")
print(f"gradient coefficient g: {g:.1e} J m^3/C^2")
print(f"quartic coefficient b: {b:.1e} J m^5/C^4")
print(f"eps0*g: {grad:.3e} nm^2")
print(f"summed screening ratio, no background: {S_simple:.5f} nm")
print(f"summed screening ratio, with background: {S:.5f} nm")
print(f"depolarization coefficient N: {N:.4e}")
print(f"test electrode 1: length {lam1:.4f} nm, permittivity {eps1:.0f}")
print(f"test electrode 2: length {lam2:.4f} nm, permittivity {eps2:.0f}")
print(f"N from mesh: {N_num:.6e}")
print(f"relative shift of N on halving mesh: {N_fine/N_num-1:.2e}")
print(f"drop from energy minimization: {drop_num:.3f} K")
print(f"film transition temperature: {Tc_num:.2f} K")
print(f"interface capacitance eps0/S: {eps0/(S*1e-9)*100:.1f} uF/cm2")
print(f"polarization at {Ta:.0f} K: {Pa*100:.1f} uC/cm2")
print(f"depolarizing field at {Ta:.0f} K: {field/1e8:.3f} MV/cm")
print(f"total potential drop in electrodes: {field*d*1e-9:.3f} V")
print(f"equivalent nonpolar layer thickness: {t_dead:.2f} nm")
print(f"equivalent nonpolar layer permittivity: {eps_dead:.1f}")
print(f"stripe runs, electrode length: {lam:.3f} nm")
print(f"stripe runs, electrode permittivity at S: {2*lam/S:.2f}")
print(f"approximate critical S for stripes: {S_crit:.4f} nm")
print(f"critical lateral permittivity at inferred S: {ex_crit:.0f}")
print(f"softer lateral permittivity: {ex_soft:.0f}")
print(f"stripe drop at inferred S, softer case: {drop_soft:.1f} K")
print(f"stripe period, softer case: {2*np.pi/k_soft:.1f} nm")
print(f"S needed for given drop, softer case: {S_soft:.4f} nm")
print(f"added drop from normal gradient, same k: {extra_normal:.2f} K")
print(f"surface extrapolation length: {extrap:.0f} nm")
print(f"surface drop, mesh: {surface_num:.2f} K")
print(f"surface drop, formula: {surface_formula:.2f} K")
print(f"built-in bias: {bias:.2f} V")
print(f"built-in field: {E_bias/1e8:.3f} MV/cm")
print(f"upward permittivity-peak shift, numerical: {peak_num:.1f} K")
print(f"upward permittivity-peak shift, formula: {peak_formula:.1f} K")
print(f"free-electron density: {n_el/1e6:.1e} cm^-3")
print(f"free-electron metal background permittivity: {eps_el:.0f}")
print(f"free-electron Fermi energy: {EF/const.e:.3f} eV")
print(f"Thomas-Fermi length: {lam_TF:.3f} nm")
print(f"Thomas-Fermi summed ratio: {S_TF:.4f} nm")
print(f"Thomas-Fermi drop, uniform state: {drop_TF:.0f} K")
print(f"Thomas-Fermi drop, stripes allowed: {drop_TF_stripe:.0f} K")
print(f"Thomas-Fermi stripe period: {2*np.pi/k_TF:.1f} nm")
print("all assertions hold")
```

It prints:

```
film thickness: 10.0 nm
given transition drop: 150.0 K
Curie constant: 1.50e+05 K
reference transition temperature T0: 900 K
background relative permittivity: 10
lateral relative permittivity: 150
gradient coefficient g: 3.0e-10 J m^3/C^2
quartic coefficient b: 1.0e+09 J m^5/C^4
eps0*g: 2.656e-03 nm^2
summed screening ratio, no background: 0.01000 nm
summed screening ratio, with background: 0.01010 nm
depolarization coefficient N: 1.0000e-03
test electrode 1: length 0.0400 nm, permittivity 8
test electrode 2: length 0.0612 nm, permittivity 12
N from mesh: 9.996908e-04
relative shift of N on halving mesh: 2.32e-04
drop from energy minimization: 149.954 K
film transition temperature: 750.05 K
interface capacitance eps0/S: 87.7 uF/cm2
polarization at 650 K: 27.4 uC/cm2
depolarizing field at 650 K: 0.310 MV/cm
total potential drop in electrodes: 0.310 V
equivalent nonpolar layer thickness: 0.40 nm
equivalent nonpolar layer permittivity: 39.6
stripe runs, electrode length: 0.050 nm
stripe runs, electrode permittivity at S: 9.90
approximate critical S for stripes: 0.0146 nm
critical lateral permittivity at inferred S: 319
softer lateral permittivity: 600
stripe drop at inferred S, softer case: 137.1 K
stripe period, softer case: 21.7 nm
S needed for given drop, softer case: 0.0125 nm
added drop from normal gradient, same k: 3.78 K
surface extrapolation length: 10 nm
surface drop, mesh: 7.86 K
surface drop, formula: 7.97 K
built-in bias: 0.10 V
built-in field: 0.100 MV/cm
upward permittivity-peak shift, numerical: 73.4 K
upward permittivity-peak shift, formula: 73.4 K
free-electron density: 1.0e+22 cm^-3
free-electron metal background permittivity: 10
free-electron Fermi energy: 1.693 eV
Thomas-Fermi length: 0.250 nm
Thomas-Fermi summed ratio: 0.0499 nm
Thomas-Fermi drop, uniform state: 714 K
Thomas-Fermi drop, stripes allowed: 348 K
Thomas-Fermi stripe period: 10.3 nm
all assertions hold
```
